# Channel Length at Which Contact and Channel Resistance Are Equal

## 1. What dimensions and symmetry fix

A semiconductor sheet of width \(W\) connects a source and a drain electrode separated by a gap of length \(L\). A gate keeps the sheet conducting. We seek the length at which the two contacts together have the same resistance as the channel.

Three quantities describe the resistance at small current: the sheet resistance \(R_{\rm sh}\), in ohm per square, and the width-normalized contact resistances \(r_s\) and \(r_d\) of source and drain, in ohm µm. Each of the last two belongs to one contact. "Per square" carries no dimension, so \(r/R_{\rm sh}\) is a length.

The width is also a length, but it cannot enter if the sheet and both contact edges are uniform across it. Two identical strips laid side by side have equal potentials along their common border. No current crosses the border, and joining them changes neither strip. The ratio of contact to channel resistance is therefore the same for width \(2W\) as for \(W\), and likewise for any other width. What remains is

\[
L^*=\frac{r_s}{R_{\rm sh}}\,F\!\left(\frac{r_d}{r_s}\right).
\]

Exchanging the electrodes must leave the zero-bias answer unchanged, so \(F(y)=y\,F(1/y)\). For equal contacts the argument of \(F\) is 1, and \(L^*\) is a pure number times \(r_c/R_{\rm sh}\), where \(r_c=r_s=r_d\). Section 2 shows that the number is 2.

At a finite voltage \(V\), the thermal voltage \(kT/e\) supplies another dimensionless quantity, \(eV/kT\). Here \(e>0\) is the elementary charge. With equal contacts and a channel resistance independent of bias, reversing \(V\) is the same as exchanging the electrodes. The equality length \(L_{\rm eq}\) is then even in \(V\). If it is smooth at \(V=0\),

\[
L_{\rm eq}=L^*\left[1+c\left(\frac{eV}{kT}\right)^2+\dots\right].
\]

Symmetry excludes a linear term, but the coefficient \(c\) requires a contact model.

## 2. Leading order: the ohmic estimate

Let \(I\) be the total current and \(J=I/W\) the current per width. In a uniform diffusive channel the field along the current is \(R_{\rm sh}J\). Multiplication by the length gives the voltage, and division by \(I\) gives the resistance:

\[
V_{\rm ch}=R_{\rm sh}LJ,\qquad R_{\rm ch}=\frac{V_{\rm ch}}{I}=\frac{R_{\rm sh}L}{W}.
\]

A contact edge of width \(W\) is a set of equal elements in parallel, so its resistance falls as \(1/W\):

\[
R_s=\frac{r_s}{W},\qquad R_d=\frac{r_d}{W}.
\]

The same current passes through source contact, channel and drain contact. Their voltages add, and so do their resistances:

\[
R=\frac{r_s+r_d+R_{\rm sh}L}{W}.
\]

Setting the contact part equal to the channel part gives

\[
\frac{r_s+r_d}{W}=\frac{R_{\rm sh}L^*}{W}
\quad\Longrightarrow\quad
L^*=\frac{r_s+r_d}{R_{\rm sh}}.
\]

For equal contacts,

\[
\boxed{L^*=\frac{2r_c}{R_{\rm sh}}}
\]

The factor 2 counts the electrodes. If a quoted contact value is already the sum for both, the factor must be left out.

The same argument serves a wire, for which a width may have no clear meaning. With resistance \(R_c\) per contact and channel resistance \(\rho_1\) per length, equality reads \(2R_c=\rho_1L^*\), hence \(L^*=2R_c/\rho_1\). For the sheet, \(R_c=r_c/W\) and \(\rho_1=R_{\rm sh}/W\), which restores the boxed result.

**Numbers.** Take round model parameters: \(r_c=1000\) ohm µm per contact, \(R_{\rm sh}=10000\) ohm per square and \(W=2\) µm. Then

\[
L^*=\frac{2\times1000\ \text{ohm µm}}{10000\ \text{ohm}}=0.200\ \text{µm}=200\ \text{nm}.
\]

Each contact has \(1000/2=500\) ohm, so the pair has 1000 ohm. The channel has \(10000\times0.200/2=1000\) ohm, as required.

## 3. Long and short channels

Since \(r_s+r_d=R_{\rm sh}L^*\), the total resistance can be written as

\[
R=\frac{R_{\rm sh}}{W}(L+L^*).
\]

At small bias the contacts act as an added channel length \(L^*\). A straight line through measured values of \(R(L)\) reaches \(R=0\) at \(L=-L^*\), provided that \(r_s\), \(r_d\) and \(R_{\rm sh}\) are the same in all the devices. The contact share of the resistance is

\[
s=\frac{L^*}{L+L^*}.
\]

For \(L\gg L^*\), divide numerator and denominator by \(L\) and use \(1/(1+y)=1-y+\dots\) with \(y=L^*/L\):

\[
s=\frac{L^*/L}{1+L^*/L}=\frac{L^*}{L}-\left(\frac{L^*}{L}\right)^2+\dots
\]

For \(L\ll L^*\), divide by \(L^*\) instead:

\[
s=\frac{1}{1+L/L^*}=1-\frac{L}{L^*}+\dots
\]

At \(L=2000\) nm the long-channel form gives \(0.1-0.01=0.09\), against the full value 0.0909. Even at ten times the equality length, the contacts still take about 9% of the resistance. At \(L=50\) nm the short-channel form gives \(1-0.25=0.75\), against 0.80. There the expansion parameter is no longer very small.

If one contact were counted instead of two, the length would come out as 100 nm. At that length the share is \(200/(100+200)=2/3\), so the contacts have twice the resistance of the channel.

The share also distorts a mobility inferred from the total resistance. For carrier density \(n\) per area and true mobility \(\mu\), \(R_{\rm sh}=1/(ne\mu)\). Treating all of \(R\) as channel resistance gives

\[
\mu_{\rm app}=\frac{L}{neWR}
=\frac{L}{ne\,R_{\rm sh}(L+L^*)}
=\mu\,\frac{L}{L+L^*}.
\]

At \(L=L^*\) the apparent mobility is half the true one.

## 4. First correction in bias for Schottky contacts

A Schottky contact is ohmic only near zero bias. To find the first correction, take two equal contacts described by ideal thermionic emission, with saturation current \(J_0\) per width. Tunnelling and barrier lowering are left out. For an n-type channel, electrons enter from the source metal over its barrier, so the source contact is reverse biased and the drain contact forward biased. With both voltage drops \(V_s\) and \(V_d\) counted as positive,

\[
J=J_0\left(1-e^{-eV_s/kT}\right),\qquad
J=J_0\left(e^{eV_d/kT}-1\right).
\]

Let \(x=J/J_0\), which the numerical output labels \(I/I0\). Solving each equation for its voltage gives

\[
V_s=-\frac{kT}{e}\ln(1-x),\qquad
V_d=\frac{kT}{e}\ln(1+x).
\]

Their sum is

\[
V_s+V_d=\frac{kT}{e}\ln\frac{1+x}{1-x}
=\frac{2kT}{e}\,\operatorname{artanh}x.
\]

For small \(x\), each drop tends to \((kT/e)x=(kT/eJ_0)J\). The zero-bias contact resistance is therefore

\[
r_c=\frac{kT}{eJ_0},\qquad
L^*=\frac{2kT}{eJ_0R_{\rm sh}}.
\]

At finite bias, "equal resistance" means equal voltage drops at the common current. It refers to the static ratio \(V/I\), not to the slope \(dV/dI\). If \(V\) is the total voltage, the contacts and the channel each take \(V/2\). The contact condition is

\[
\frac{2kT}{e}\operatorname{artanh}x=\frac V2
\quad\Longrightarrow\quad
x=\tanh u,\qquad u=\frac{eV}{4kT}.
\]

The channel condition is \(R_{\rm sh}L_{\rm eq}J_0x=V/2\). Since \(V/2=2kTu/e\),

\[
L_{\rm eq}=\frac{2kT}{eJ_0R_{\rm sh}}\,\frac{u}{\tanh u}
=L^*\,u\coth u.
\]

To expand for small \(u\), divide the series of \(u\cosh u\) and \(\sinh u\) by \(u\):

\[
u\coth u=\frac{1+u^2/2+\dots}{1+u^2/6+\dots}
=1+\left(\frac12-\frac16\right)u^2+\dots
=1+\frac{u^2}{3}+\dots
\]

Inserting \(u=eV/4kT\) yields

\[
\boxed{L_{\rm eq}=L^*\left[1+\frac1{48}\left(\frac{eV}{kT}\right)^2+\dots\right]}
\]

so \(c=1/48\) in this model. The correction is positive because the current through the reverse-biased source saturates. Its extra voltage outweighs the reduction at the forward-biased drain, and a longer channel is needed to match the pair.

**Numbers.** At 300 K, \(kT/e=25.852\) mV. In the ideal model the chosen \(r_c\) corresponds to \(J_0=25.852\ \text{mV}/1000\ \text{ohm µm}=25.852\) µA/µm. The values below illustrate this model; they do not describe a particular real contact. For emission into a two-dimensional band with half the electron mass, the prefactor of \(J_0\) is about 330 µA/µm at 300 K, so this \(J_0\) means a barrier of only about 2.5 \(kT\), or 66 meV. At such a barrier the exponential law is approximate: Fermi-Dirac statistics lower \(c\) from 0.021 to about 0.019 and the ratio at 100 mV from 1.29 to 1.27. The wave function decays under the barrier over about 1 nm, so tunnelling through a thin barrier can change the current law further.

- At \(V=10\) mV, \(u=0.0967\) and \(u^2/3=0.0031\). The length is 200.6 nm, and the ohmic estimate is sufficient.
- At 50 mV, \(u=0.4835\) and \(1+u^2/3=1.078\), compared with the full ratio 1.0767. The length is 215 nm.
- At 100 mV, \(u=0.9670\) and the first correction gives 1.312, compared with 1.2939. The length is 259 nm.

A numerical solution of the diode, channel and diode in series, with the equality length found by root search, agrees with \(L^*u\coth u\) at all four voltages listed in the output.

### The opposite limit

For \(u\gg1\), write \(\coth u\) in exponentials:

\[
\coth u=\frac{1+e^{-2u}}{1-e^{-2u}}=1+2e^{-2u}+\dots
\]

It follows that

\[
L_{\rm eq}=L^*u\left(1+2e^{-2u}+\dots\right),\qquad
L^*u=\frac{2kT}{eJ_0R_{\rm sh}}\,\frac{eV}{4kT}=\frac{V}{2J_0R_{\rm sh}}.
\]

The reverse-biased source now holds the current near \(J_0\), and the channel must be long enough to drop \(V/2\) at that current. At 200 mV, \(u=1.9341\) and \(J/J_0=0.9591\). The leading term gives a ratio of 1.934, and the exponential correction raises it to 2.015. The full value is 2.0166, or a length of 403 nm. Barrier lowering or tunnelling would spoil the saturation, so this limit depends more strongly on the ideal contact model than the zero-bias result does.

### Unequal contacts

If the saturation currents differ, reversing the voltage no longer maps the device onto itself, and a linear term is allowed. Let \(a=1/J_{0s}\) and \(b=1/J_{0d}\). Expanding both logarithms to second order gives

\[
V_s+V_d=\frac{kT}{e}\left[(a+b)J+\frac{a^2-b^2}{2}J^2+\dots\right].
\]

Dividing by \(R_{\rm sh}J\) gives the equality length. With \(L^*=kT(a+b)/(eR_{\rm sh})\) and \(a^2-b^2=(a-b)(a+b)\),

\[
L_{\rm eq}=L^*\left[1+\frac{a-b}{2}J+\dots\right].
\]

To leading order \(V/2=(kT/e)(a+b)J\), so \(J=2u/(a+b)\). Since \(r_s\) and \(r_d\) are proportional to \(a\) and \(b\),

\[
L_{\rm eq}=L^*\left[1+\frac{r_s-r_d}{r_s+r_d}\,u+\dots\right].
\]

The length grows with bias at first if the reverse-biased source is the more resistive contact, and shrinks if it is the less resistive one. For \(r_s=600\) and \(r_d=1400\) ohm µm, the prefactor is \(-800/2000=-0.4\). At 10 mV the linear term is \(-0.4\times0.0967=-3.9\%\) of \(L^*\), and higher orders reduce the full shift to \(-3.6\%\). For these contacts the linear term is much larger in size than the 0.3% correction for equal contacts. It is of lower order in \(V\), but it is also proportional to \(r_s-r_d\), so for nearly equal contacts it can be the smaller of the two.

## 5. Conditions on the channel and the contact edges

**Gate overdrive.** The voltage along the channel changes the local carrier density. If \(V_{\rm ov}\) is the gate voltage above threshold, the relative change of channel resistance is of order \(V/V_{\rm ov}\). The ohmic estimate needs this ratio to be small. For the quadratic contact term to be the leading correction, the stronger condition \(V/V_{\rm ov}\ll u^2/3\) must hold. At 100 mV, \(u^2/3\) is 0.31, so \(V_{\rm ov}\) must be much larger than about 0.3 V. At 10 mV the same condition requires much more than about 3 V. If it fails there, both corrections may still be small, but the contact term alone does not give the first one. With the gate voltage referred to the source metal, the gate term raises the channel resistance and shortens \(L_{\rm eq}\), by a fraction of about \(V/(2V_{\rm ov})\) at small bias, so it opposes the contact term. A density of \(10^{13}\) cm\(^{-2}\) under an oxide equivalent to 1 nm of SiO\(_2\) corresponds to \(V_{\rm ov}\approx0.5\) V. The condition then fails: the gate term cancels about half of the contact term at 100 mV and exceeds it at 10 mV.

**Same operating point.** Both \(r_c\) and \(R_{\rm sh}\) can depend on gate voltage and temperature. For small changes,

\[
\frac{\delta L^*}{L^*}=\frac{\delta r_c}{r_c}-\frac{\delta R_{\rm sh}}{R_{\rm sh}}.
\]

If a higher gate voltage lowers \(R_{\rm sh}\) by a larger fraction than \(r_c\), then \(L^*\) increases although both resistances fall. Values taken at different gate voltages do not define one equality length.

**Uniform edges.** Suppose that half of each edge is blocked, while the open half has twice the interface conductance per width. The total interface conductance is unchanged, but the current must spread inside the sheet. Its effect follows from the dissipated power. Let \(j_x\) and \(j_y\) be the current densities along and across the strip. At every position \(x\), the mean of \(j_x\) over the width is \(I/W\), and the mean of a square is at least the square of the mean. Hence

\[
P_{\rm ch}=R_{\rm sh}\int(j_x^2+j_y^2)\,dx\,dy\ \ge\ R_{\rm sh}\frac{I^2L}{W}.
\]

At each open half-edge the local interface resistance is \(r_c/2\), and the mean current density is \(I/(W/2)\). The interface power therefore obeys

\[
P_{\rm int}=\frac{r_c}{2}\int j_x^2\,dy\ \ge\ \frac{r_c}{2}\,\frac{I^2}{W/2}=\frac{r_cI^2}{W}.
\]

Adding the channel and both interfaces and dividing by \(I^2\) gives \(R\ge(2r_c+R_{\rm sh}L)/W\). Spreading makes the channel inequality strict, because the current near a half-blocked edge is not uniform.

A resistor network for a strip 200 nm wide gives an intercept length of about 300 nm instead of 200 nm. The excess depends on the pattern of blocked segments and grows roughly in proportion to the strip width: for the 2 µm width of Section 2 the same pattern gives an intercept of about 1.1 µm, in channels long enough for the current to become uniform. With uniform edges, the same network reproduces the 200 nm intercept and the equal voltage division for the unequal contacts above, at two different widths.

## 6. The lower length scale of an ohmic channel

The law \(R_{\rm ch}\propto L\) requires many scattering events between the electrodes. To find the relevant scale, take one parabolic valley with two spin states at low temperature. Filling a disk of radius \(k_F\) gives

\[
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.
\]

With scattering time \(\tau\), mobility \(\mu=e\tau/m\) and Fermi velocity \(v_F=\hbar k_F/m\), where \(m\) is the effective mass, the mean free path is

\[
l=v_F\tau=\frac{\hbar k_F\mu}{e}.
\]

Without scattering, a small voltage fills an energy window \(eV\) of states moving towards one electrode. Their current per width divided by \(V\) is

\[
g_b=2e^2\int_{v_x>0}\frac{d^2k}{(2\pi)^2}\,v_x\,\delta(E-E_F).
\]

In polar coordinates \(v_x=v\cos\varphi\), and integrating the delta function over \(k\) gives \(1/(\hbar v_F)\). The velocity cancels:

\[
g_b=\frac{2e^2}{4\pi^2}\,\frac{k_F}{\hbar}\int_{-\pi/2}^{\pi/2}\cos\varphi\,d\varphi
=\frac{e^2k_F}{\pi^2\hbar}.
\]

Let \(\lambda\) be the length at which the ohmic channel resistance equals this ballistic resistance. Then \(R_{\rm sh}\lambda=1/g_b\), and

\[
\lambda=\frac{ne\mu}{g_b}
=\frac{k_F^2}{2\pi}\,e\mu\,\frac{\pi^2\hbar}{e^2k_F}
=\frac{\pi}{2}\,\frac{\hbar k_F\mu}{e}
=\frac{\pi}{2}\,l.
\]

Besides the conditions of Section 5, the ohmic estimate needs \(L^*\gg\lambda\). When \(L^*\) is comparable to \(\lambda\), the channel resistance at \(L^*\) is comparable to the ballistic resistance \(1/g_b\), and it matters whether the quoted contact values include the latter.

For \(n=10^{13}\) cm\(^{-2}\), the chosen \(R_{\rm sh}\) implies \(\mu=62.4\) cm\(^2\)/(V s). With \(k_F=0.793\) nm\(^{-1}\), the mean free path is 3.26 nm and \(\lambda=(\pi/2)\times3.26=5.1\) nm. An effective mass of half the electron mass gives a zero-temperature Fermi energy of 48 meV, or 1.85 \(kT\) at 300 K (the chemical potential at 300 K is 1.68 \(kT\)), so the gas is not strongly degenerate. The thermal momentum integral, at the same density and sheet resistance, gives \(\lambda=5.9\) nm, about 16% above the low-temperature formula. These values hold for one valley; with two valleys of the same mass, at the same density and sheet resistance, \(\lambda\) is 3.6 nm at low temperature and 5.1 nm at 300 K. At 300 K the ratio \(L^*/\lambda\) is about 34 for one valley and about 39 for two, so the channel is long on this scale in both cases. However, \(k_Fl=0.793\times3.26=2.6\) is not much larger than 1. The picture of electrons moving freely between separate collisions is then only rough, and \(l\) and \(\lambda\) are estimates.

In resistance units, \(R_{\rm sh}\lambda=10000\times0.0059=59\) ohm µm, about 3% of the 2000 ohm µm of both contacts.

## 7. Accuracy of the estimate

Suppose that \(r_c\) is uncertain by 20% and \(R_{\rm sh}\) by 10%. The extreme combinations give

\[
200\times\frac{0.8}{1.1}=145\ \text{nm},\qquad
200\times\frac{1.2}{0.9}=267\ \text{nm}.
\]

The linear rule would give \(\pm30\%\), or 140 to 260 nm; the difference comes mainly from terms of second order in the two changes, which the linear rule omits. For these parameters, the input uncertainty outweighs the equal-contact bias correction at 50 mV (8%) and is comparable to it at 100 mV (29%). A fair statement of the small-bias result is \(L^*\approx0.2\) µm, uncertain by about a third. The numerical output lists the values behind these comparisons.

## Computed results

```
Contact value, one contact: 1000 ohm um
Sheet resistance: 10000 ohm per square
Channel width: 2.0 um
Equality length L_star: 200.0 nm = 0.200 um
Length if only one contact is counted: 100.0 nm
Resistance of one contact: 500.0 ohm
Resistance of both contacts: 1000.0 ohm
Channel resistance at L_star: 1000.0 ohm
L = 50 nm: total 1250.0 ohm, contact share 0.8000
L = 100 nm: total 1500.0 ohm, contact share 0.6667
L = 200 nm: total 2000.0 ohm, contact share 0.5000
L = 1000 nm: total 6000.0 ohm, contact share 0.1667
L = 2000 nm: total 11000.0 ohm, contact share 0.0909
L_star, r_c -20% and R_sheet +10%: 145.5 nm
L_star, r_c +20% and R_sheet -10%: 266.7 nm
Network test, unequal contacts: source 600, drain 1400 ohm um
Network intercept length: 200.000 nm
Network contact share of voltage at L_star: 0.500000
Half-blocked edges, strip width: 200 nm
Half-blocked edges, intercept length: 304 nm
Temperature: 300 K
Thermal voltage kT/e: 25.852 mV
Saturation current per width: 25.852 uA/um
V = 10 mV: u = 0.0967, I/I0 = 0.0964, L_eq = 200.6 nm, L_eq/L_star = 1.0031
V = 50 mV: u = 0.4835, I/I0 = 0.4491, L_eq = 215.3 nm, L_eq/L_star = 1.0767
V = 100 mV: u = 0.9670, I/I0 = 0.7474, L_eq = 258.8 nm, L_eq/L_star = 1.2939
V = 200 mV: u = 1.9341, I/I0 = 0.9591, L_eq = 403.3 nm, L_eq/L_star = 2.0166
Sheet density: 1.0e+13 cm^-2
Effective mass ratio: 0.50
Mobility: 62.42 cm^2/(V s)
Fermi wave number: 0.7927 nm^-1
Fermi energy: 47.88 meV
Fermi energy / kT: 1.852
Mean free path: 3.256 nm
Ballistic length, degenerate: 5.115 nm
Ballistic length, 300 K integral: 5.913 nm
L_star / ballistic length at 300 K: 33.8
```
